**A light conduction valley below the neutrality level**

The program tests the statement that a semiconductor gains no electrons when one of its orbitals is coupled to a broad reservoir with the Fermi level at $E_N$, where the real part of the orbital's uncoupled Green function $g$ vanishes. The surface orbital is approximated by one inside the crystal, whose $g$ is a zone average. The conduction edge is $E_c$, the reservoir coupling is $\Gamma$, and energies are measured from the valence top. The program asserts that the closed zone averages agree with direct and principal-value quadrature, and that the electron-counting law agrees with diagonalization of a semiconductor coupled to 1500 reservoir levels; the largest difference is $1.6\times10^{-4}$ electrons per spin. It also asserts that two routes to the crossing of $E_c$ and $E_N$ agree, that the Thomas-Fermi sheet matches a boundary-value solution of Poisson's equation within 1%, and that the subband solver reproduces the Airy level within 0.5%. For rough InAs-like parameters, the output places $E_N$ at 0.563 eV, above the conduction edge at 0.35 eV. Raising that edge to 1.4 eV moves $E_N$ by only 0.03 eV. The accumulated sheet is $1.4\times10^{12}$ cm$^{-2}$ in Thomas-Fermi theory and $1.0\times10^{12}$ cm$^{-2}$ with quantized subbands. The output also shows that a valence weight of 0.45 instead of 0.5 puts $E_N$ just below the conduction edge, so the result depends on the character of the surface orbital.

## Program and output

```python
"""
Result under test: a semiconductor gains no electrons when one of its orbitals
is coupled to a broad reservoir with the Fermi level at E_N, Re g(E_N) = 0,
with g the orbital's Green function in the uncoupled semiconductor.  A surface
orbital is approximated by one inside the crystal (g is a zone average).  A light
zone-centre valley hardly moves E_N and can drop below it: electrons accumulate.

Symbols (energies in eV from the valence top, lengths in angstrom):
  E_c(k) = C - D/(1 + k^2/q^2), D = C - EC     conduction band, edge EC
  E_v(k) = -B k^2/(k^2 + p^2)                  valence band
  KZ     radius of the sphere with the volume of the fcc zone
  w_v    valence weight of the contact orbital (conduction weight 1 - w_v)
  GAMMA  coupling of the orbital to the reservoir (self-energy -i GAMMA)
  mu     Fermi level above the conduction edge at the surface
Model parameters are rough or round values in the regime of InAs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, trapezoid
from scipy.linalg import eigh_tridiagonal, eigvalsh, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

HB = const.hbar**2 / (2 * const.m_e * const.e) * 1e20      # hbar^2/2m_e, eV A^2
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e10      # e^2/4 pi eps0, eV A
LATT, EC, EC_HIGH, C, B = 6.1, 0.35, 1.4, 3.0, 3.0
M_E, M_H, EPS, GAMMA = 0.025, 0.4, 15.0, 1.0
ZONE = 4 * (2 * np.pi / LATT)**3
KZ = (3 * ZONE / (4 * np.pi))**(1 / 3)
D = C - EC
Q2, P2 = D * M_E / HB, B * M_H / HB
N_CONTACT = np.sqrt(2) / LATT**2                # one orbital per (110) cell
POIS = 4 * np.pi * COUL / EPS
CM2 = 1e16                                     # A^-2 to cm^-2


def e_cond(k, edge=EC):
    return C - (C - edge) / (1 + k**2 / Q2)


def e_val(k):
    return -B * k**2 / (k**2 + P2)


def valley_average(s, width2):
    """Zone average of 1/(k^2/width2 + s), principal value for s < 0."""
    ratio2 = width2 / KZ**2
    r = np.sqrt(ratio2 * abs(s))
    tail = r * np.arctan2(1.0, r) if s >= 0 else r * np.arctanh(r)
    return 3 * ratio2 * (1 - tail)


def valence_part(E):
    u = E + B
    return (1 + B / u * valley_average(E / u, P2)) / u


def conduction_part(E, edge=EC, top=C, width2=Q2):
    u = top - E
    return (1 + (top - edge) / u * valley_average((edge - E) / u, width2)) / u


def re_g(E, edge=EC, top=C, width2=Q2, w_v=0.5):
    return (w_v * valence_part(E)
            - (1 - w_v) * conduction_part(E, edge, top, width2))


def neutrality(**kw):
    return brentq(lambda E: re_g(E, **kw), 0.02, 1.6)


def local_dos(E):
    """Conduction density of states on the orbital, per eV and spin."""
    if E <= EC:
        return 0.0
    k = np.sqrt(Q2 * (E - EC) / (C - E))
    slope = D * 2 * k / Q2 / (1 + k**2 / Q2)**2
    return 0.5 * 3 * k**2 / KZ**3 / slope


def delta_n(E, gamma=GAMMA):
    return -np.arctan2(gamma * re_g(E),
                       1 + np.pi * gamma * local_dos(E)) / np.pi


# ---- band averages against direct quadrature, in the gap and in the valley
def shell(k):
    return 3 * k**2 / KZ**3


for E in (0.1, 0.25, 0.33):
    v = quad(lambda k: shell(k) / (E - e_val(k)), 0, KZ, limit=300)[0]
    c = quad(lambda k: shell(k) / (e_cond(k) - E), 0, KZ, limit=300)[0]
    assert abs(v - valence_part(E)) < 1e-6
    assert abs(c - conduction_part(E)) < 1e-6
for E in (0.45, 0.6, 0.9):
    kf = brentq(lambda k: e_cond(k) - E, 1e-6, KZ / 2)
    c = quad(lambda k: shell(k) * (k - kf) / (e_cond(k) - E), 0, KZ,
             weight='cauchy', wvar=kf, limit=300)[0]
    assert abs(c - conduction_part(E)) < 1e-5

E_N = neutrality()
E_N_HIGH = neutrality(edge=EC_HIGH)
E_N_NONE = neutrality(edge=C)
signs = np.sign([re_g(E) for E in np.linspace(0.01, 1.6, 800)])
assert np.count_nonzero(np.diff(signs)) == 1       # one zero in this range
assert E_N > EC and E_N_HIGH < EC_HIGH
assert abs(E_N - E_N_HIGH) < 0.1 * (EC_HIGH - EC)  # E_N hardly follows

# ---- electron counting by diagonalization, E_N inside the valley
def midpoints(n):
    return (np.arange(n) + 0.5) * KZ / n


kv, kc = midpoints(150), midpoints(400)
levels = np.concatenate([e_val(kv), e_cond(kc)])
weights = 0.5 * np.concatenate([shell(kv) * KZ / 150, shell(kc) * KZ / 400])
M_LEV, SPACING, SMEAR = 1500, 0.05, 0.03
metal = E_N + (np.arange(M_LEV) + 0.5 - M_LEV / 2) * SPACING
bare = np.concatenate([levels, metal])
count_error, count_at_en = 0.0, []
for gamma in (1.0, 4.0):
    H = np.diag(bare)
    hop = np.sqrt(gamma * SPACING / np.pi) * np.sqrt(weights)
    H[:len(levels), len(levels):] = hop[:, None]
    H[len(levels):, :len(levels)] = hop[None, :]
    mixed = eigvalsh(H)
    for EF in (E_N - 0.1, E_N, E_N + 0.3):
        change = (expit((EF - mixed) / SMEAR).sum()
                  - expit((EF - bare) / SMEAR).sum())
        count_error = max(count_error, abs(change - delta_n(EF, gamma)))
        if EF == E_N:
            count_at_en.append(change)
assert count_error < 1e-3      # smearing and finite metal band width

# ---- crossing of valley edge and neutrality level by two roads
cross_scan = brentq(lambda x: neutrality(edge=x) - x, 0.3, 1.2)


def edge_balance(E):
    v = quad(lambda k: shell(k) / (E - e_val(k)), 0, KZ)[0]
    return v - (1 + 3 * Q2 / KZ**2) / (C - E)


cross_formula = brentq(edge_balance, 0.3, 1.2)
assert abs(cross_scan - cross_formula) < 1e-6

# ---- the same bands, orbital inside a chain: one zero of Re g is in the gap
k_line = midpoints(40000)


def line_g(E):
    return 0.5 * np.mean(1 / (E - e_val(k_line)) + 1 / (E - e_cond(k_line)))


E_N_LINE = brentq(line_g, 0.02, EC - 0.005)
assert line_g(EC - 1e-4) < 3 * line_g(EC - 5e-3) < 0   # grows at the edge

# ---- full plane of contacts on a cubic zone of equal volume
half = ZONE**(1 / 3) / 2
k_par = (np.arange(20) + 0.5) * half / 20
k_z = (np.arange(1500) + 0.5) * half / 1500
k_abs = np.sqrt(k_par[:, None, None]**2 + k_par[None, :, None]**2
                + k_z[None, None, :]**2)
cube_v, cube_c = e_val(k_abs), e_cond(k_abs)


def plane_delta_n(E, gamma):
    z = E + 0.02j
    g = 0.5 * np.mean(1 / (z - cube_v) + 1 / (z - cube_c), axis=2)
    return -np.mean(np.angle(1 + 1j * gamma * g)) / np.pi


plane_weak = brentq(plane_delta_n, 0.2, 1.2, args=(0.01,), xtol=1e-5)
plane_full = brentq(plane_delta_n, 0.2, 1.2, args=(GAMMA,), xtol=1e-5)
assert min(plane_weak, plane_full) > EC


# ---- accumulation layer, Thomas-Fermi at zero temperature
def n_model(mu):
    mu = np.maximum(mu, 0)
    return (Q2 * mu / (D - mu))**1.5 / (3 * np.pi**2)


def n_two_band(mu):
    return (mu * (1 + mu / EC) * M_E / HB)**1.5 / (3 * np.pi**2)


def sheet(mu, density=n_model):
    return np.sqrt(2 * quad(density, 0, mu)[0] / POIS)


KT = const.k * 300 / const.e
t = np.linspace(-30, 30, 1201)
bell = expit(t) * expit(-t)


def sheet_warm(mu):
    mus = np.linspace(0, mu, 81)
    n = trapezoid(n_model(mus[:, None] + KT * t) * bell, t, axis=1)
    return np.sqrt(2 * trapezoid(n - n[0], mus) / POIS)


def balance(sheet_function, low=1e-3):
    """Surface Fermi level at which contact and sheet charges cancel."""
    return brentq(lambda mu: -2 * N_CONTACT * delta_n(EC + mu)
                  - sheet_function(mu), low, E_N - EC, xtol=1e-5)


mu_tf = balance(sheet)
ns_tf = sheet(mu_tf)
z0 = np.sqrt(20 * mu_tf / (POIS * n_model(mu_tf)))
zg = np.linspace(0, 3000, 400)
guess = mu_tf * (1 + zg / z0)**-4
sol = solve_bvp(lambda z, y: np.vstack([y[1], POIS * n_model(y[0])]),
                lambda a, b: np.array([a[0] - mu_tf, b[0]]), zg,
                np.vstack([guess, -4 * guess / (z0 + zg)]),
                tol=1e-5, max_nodes=20000)
zf = np.linspace(0, 3000, 6001)
nf = n_model(sol.sol(zf)[0])
assert sol.success and abs(trapezoid(nf, zf) / ns_tf - 1) < 0.01
depth_tf = trapezoid(nf * zf, zf) / trapezoid(nf, zf)

# ---- subbands: self-consistent Schroedinger-Poisson, parabolic mass
NZ, BOX, COLD = 600, 1500.0, 1e-3
STEP = BOX / (NZ + 1)
z = STEP * np.arange(1, NZ + 1)
KIN = HB / M_E
DOS2D = 1 / (2 * np.pi * KIN)


def subbands(V):
    return eigh_tridiagonal(2 * KIN / STEP**2 + V,
                            np.full(NZ - 1, -KIN / STEP**2),
                            select='i', select_range=(0, 19))


airy = -ai_zeros(1)[0][0] * (KIN * 1e-3**2)**(1 / 3)
assert abs(subbands(1e-3 * z)[0][0] / airy - 1) < 0.005


def quantum_layer(mu):
    V = -mu * (1 + z / 300)**-4
    for _ in range(120):
        E, psi = subbands(V)
        prob = psi**2 / STEP
        n = prob @ (DOS2D * COLD * np.logaddexp(0, -E / COLD))
        soft = prob @ (DOS2D * expit(-E / COLD))
        band = np.full((3, NZ), 1 / STEP**2)
        band[1] = -2 / STEP**2 - POIS * soft
        rhs = -POIS * (n + soft * V)
        rhs[0] += mu / STEP**2
        change = solve_banded((1, 1), band, rhs) - V
        V = V + 0.7 * change
        if np.max(abs(change)) < 1e-6:
            break
    assert np.max(abs(change)) < 1e-4
    total = n.sum() * STEP
    return total, (n * z).sum() * STEP / total, E[0] + mu


mu_q = balance(lambda mu: quantum_layer(mu)[0], low=0.03)
ns_q, depth_q, ground_q = quantum_layer(mu_q)
mu_np = balance(lambda mu: sheet(mu, n_two_band))
mu_warm = balance(sheet_warm)
assert 0 < mu_tf < E_N - EC and 0 < mu_q < E_N - EC
assert max(mu_tf, mu_q, mu_np, mu_warm) < EC   # no interband overlap

slope = (re_g(E_N + 1e-4) - re_g(E_N - 1e-4)) / 2e-4
kf_n = np.sqrt(Q2 * (E_N - EC) / (C - E_N))
whole = 1 / (C - E_N)


def show(label, value, unit, fmt='.3f'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("lattice constant", LATT, "A", '.1f')
show("conduction edge = gap", EC, "eV", '.2f')
show("conduction plateau C", C, "eV", '.1f')
show("valence depth B", B, "eV", '.1f')
show("electron mass, low valley", M_E, "m_e")
show("hole mass", M_H, "m_e", '.1f')
show("relative permittivity", EPS, "", '.0f')
show("coupling Gamma", GAMMA, "eV", '.1f')
show("zone radius k_Z", KZ, "1/A", '.4f')
show("valley width q", np.sqrt(Q2), "1/A", '.4f')
show("valence width p", np.sqrt(P2), "1/A", '.4f')
show("valley volume fraction (q/k_Z)^3", Q2**1.5 / KZ**3, "", '.2e')
show("neutrality level E_N", E_N, "eV")
show("E_N above conduction edge", E_N - EC, "eV")
show("valence term at E_N (unweighted)", valence_part(E_N), "1/eV", '.4f')
show("whole-zone conduction term 1/u", whole, "1/eV", '.4f')
show("valley term at E_N", conduction_part(E_N) - whole, "1/eV", '.4f')
show("slope of Re g at E_N", slope, "1/eV^2", '.4f')
show("fraction of conduction states below E_N", (kf_n / KZ)**3, "", '.2e')
show("raised valley edge", EC_HIGH, "eV", '.2f')
show("mass in raised valley", HB * Q2 / (C - EC_HIGH), "m_e", '.4f')
show("E_N with raised valley", E_N_HIGH, "eV")
show("E_N with valley removed", E_N_NONE, "eV")
show("crossing edge E*", cross_formula, "eV")
show("E_N in the gap, orbital inside a chain", E_N_LINE, "eV")
show("largest counting error, electrons per spin", count_error, "", '.1e')
show("counted change at E_N, Gamma 1 eV", count_at_en[0], "", '.1e')
show("counted change at E_N, Gamma 4 eV", count_at_en[1], "", '.1e')
show("E_N, cubic zone, weak plane of contacts", plane_weak, "eV")
show("E_N, cubic zone, plane with Gamma 1 eV", plane_full, "eV")
show("E_N with valence weight 0.45", neutrality(w_v=0.45), "eV")
show("E_N with valence weight 0.55", neutrality(w_v=0.55), "eV")
show("E_N with plateau 2.7 eV", neutrality(top=2.7), "eV")
show("E_N with plateau 3.3 eV", neutrality(top=3.3), "eV")
show("E_N with q^2 doubled", neutrality(width2=2 * Q2), "eV")
show("contact density", N_CONTACT * CM2, "cm^-2", '.2e')
show("interface state density at E_N",
     -2 * N_CONTACT * GAMMA * slope / np.pi * CM2, "cm^-2 eV^-1", '.2e')
show("Thomas-Fermi: surface E_F above edge", mu_tf, "eV")
show("Thomas-Fermi: sheet density", ns_tf * CM2, "cm^-2", '.2e')
show("Thomas-Fermi: surface field", POIS * ns_tf * 100, "MV/cm")
show("Thomas-Fermi: surface volume density", n_model(mu_tf) * 1e24,
     "cm^-3", '.2e')
show("Thomas-Fermi: mean depth", depth_tf / 10, "nm", '.1f')
show("subbands: surface E_F above edge", mu_q, "eV")
show("subbands: sheet density", ns_q * CM2, "cm^-2", '.2e')
show("subbands: mean depth", depth_q / 10, "nm", '.1f')
show("subbands: lowest level above surface edge", ground_q, "eV")
show("two-band nonparabolic: surface E_F above edge", mu_np, "eV")
show("two-band nonparabolic: sheet density",
     sheet(mu_np, n_two_band) * CM2, "cm^-2", '.2e')
show("thermal energy at 300 K", KT, "eV", '.4f')
show("300 K: surface E_F above edge", mu_warm, "eV")
show("300 K: excess sheet density", sheet_warm(mu_warm) * CM2,
     "cm^-2", '.2e')
show("gap minus largest band bending",
     EC - max(mu_tf, mu_q, mu_np, mu_warm), "eV")
print("success")
```

Printed output:

```
lattice constant: 6.1 A
conduction edge = gap: 0.35 eV
conduction plateau C: 3.0 eV
valence depth B: 3.0 eV
electron mass, low valley: 0.025 m_e
hole mass: 0.4 m_e
relative permittivity: 15
coupling Gamma: 1.0 eV
zone radius k_Z: 1.0143 1/A
valley width q: 0.1319 1/A
valence width p: 0.5612 1/A
valley volume fraction (q/k_Z)^3: 2.20e-03
neutrality level E_N: 0.563 eV
E_N above conduction edge: 0.213 eV
valence term at E_N (unweighted): 0.4330 1/eV
whole-zone conduction term 1/u: 0.4104 1/eV
valley term at E_N: 0.0226 1/eV
slope of Re g at E_N: -0.1959 1/eV^2
fraction of conduction states below E_N: 5.69e-05
raised valley edge: 1.40 eV
mass in raised valley: 0.0414 m_e
E_N with raised valley: 0.591 eV
E_N with valley removed: 0.624 eV
crossing edge E*: 0.568 eV
E_N in the gap, orbital inside a chain: 0.312 eV
largest counting error, electrons per spin: 1.6e-04
counted change at E_N, Gamma 1 eV: -1.6e-05
counted change at E_N, Gamma 4 eV: -6.8e-05
E_N, cubic zone, weak plane of contacts: 0.559 eV
E_N, cubic zone, plane with Gamma 1 eV: 0.558 eV
E_N with valence weight 0.45: 0.346 eV
E_N with valence weight 0.55: 0.787 eV
E_N with plateau 2.7 eV: 0.428 eV
E_N with plateau 3.3 eV: 0.701 eV
E_N with q^2 doubled: 0.509 eV
contact density: 3.80e+14 cm^-2
interface state density at E_N: 4.74e+13 cm^-2 eV^-1
Thomas-Fermi: surface E_F above edge: 0.184 eV
Thomas-Fermi: sheet density: 1.37e+12 cm^-2
Thomas-Fermi: surface field: 0.165 MV/cm
Thomas-Fermi: surface volume density: 1.58e+18 cm^-3
Thomas-Fermi: mean depth: 11.1 nm
subbands: surface E_F above edge: 0.192 eV
subbands: sheet density: 9.93e+11 cm^-2
subbands: mean depth: 15.8 nm
subbands: lowest level above surface edge: 0.124 eV
two-band nonparabolic: surface E_F above edge: 0.179 eV
two-band nonparabolic: sheet density: 1.61e+12 cm^-2
thermal energy at 300 K: 0.0259 eV
300 K: surface E_F above edge: 0.185 eV
300 K: excess sheet density: 1.36e+12 cm^-2
gap minus largest band bending: 0.158 eV
success
```
